# Effective force constants as Gaussian averages from the Gibbs-Bogoliubov bound: test program

```python
"""
Result under test: minimising the Gibbs-Bogoliubov free energy
    F_trial(R, Phi) = F0 + <V - V0>
over harmonic trial states with centre R and force constants Phi gives
    <grad V> = 0   and   Phi = <Hessian of V>,
the averages being over the Gaussian position density of the trial state.
Symbols: w = hbar^2/mass for each coordinate, kT = thermal energy,
C = position covariance of the trial state, V = true potential.
Model tests use hbar = 1 and dimensionless numbers.
The example uses eV and angstrom (A): a guest atom in a soft cage,
V = ax x^2/2 + ay y^2/2 + b (x^2 + y^2)^2 / 4.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, brentq

NODES, WEIGHTS = np.polynomial.hermite_e.hermegauss(40)
WEIGHTS = WEIGHTS / WEIGHTS.sum()
GRID = {}
for dim in (1, 2):
    pts = np.array(np.meshgrid(*[NODES] * dim, indexing="ij")).reshape(dim, -1)
    wts = np.prod(np.array(np.meshgrid(*[WEIGHTS] * dim, indexing="ij"))
                  .reshape(dim, -1), axis=0)
    GRID[dim] = (pts, wts)


def gauss_average(f, R, C):
    """Average of f over a Gaussian with mean R and covariance C."""
    pts, wts = GRID[len(R)]
    X = np.asarray(R, float)[:, None] + np.linalg.cholesky(C) @ pts
    return float(np.sum(wts * f(*X)))


def trial_state(phi, w, kT):
    """Free energy and position covariance of the harmonic trial state."""
    s = np.sqrt(np.asarray(w, float))
    e2, U = np.linalg.eigh(s[:, None] * np.asarray(phi, float) * s)
    E = np.sqrt(e2)
    F0 = np.sum(E / 2 + kT * np.log1p(-np.exp(-E / kT)))
    g = 1 / (2 * E * np.tanh(E / (2 * kT)))
    return F0, ((s[:, None] * U) * g) @ (U.T * s)


def trial_free_energy(V, R, phi, w, kT):
    F0, C = trial_state(phi, w, kT)
    return F0 + gauss_average(V, R, C) - 0.5 * np.sum(np.asarray(phi) * C)


def g_slope(lam, kT):
    """Derivative of g(lam) = coth(E/2kT)/(2E), with E = sqrt(lam)."""
    E = np.sqrt(lam)
    return -(1 / (np.tanh(E / (2 * kT)) * 2 * E**2)
             + 1 / (4 * kT * E * np.sinh(E / (2 * kT))**2)) / (2 * E)


def minimise_trial(V, w, kT, R0, phi0):
    """Direct minimisation over both centre and all force constants."""
    def unpack(p):
        L = np.array([[p[2], 0.0], [p[3], p[4]]])
        return p[:2], L @ L.T
    L0 = np.linalg.cholesky(phi0)
    start = np.array([R0[0], R0[1], L0[0, 0], L0[1, 0], L0[1, 1]])
    res = minimize(lambda p: trial_free_energy(V, *unpack(p), w, kT), start,
                   method="BFGS", jac="3-point", options={"gtol": 1e-8})
    R, phi = unpack(res.x)
    return res.fun, R, phi


def grid_levels(V, w, half, n):
    """Energy levels in two dimensions on a sinc-function grid."""
    x = np.linspace(-half, half, n)
    dx = x[1] - x[0]
    d = np.abs(np.arange(n)[:, None] - np.arange(n))
    t = np.where(d == 0, np.pi**2 / 3, 2.0 / np.maximum(d, 1)**2)
    t = t * (-1.0)**d / (2 * dx**2)
    X, Y = np.meshgrid(x, x, indexing="ij")
    H = np.kron(w[0] * t, np.eye(n)) + np.kron(np.eye(n), w[1] * t)
    H[np.diag_indices(n * n)] += V(X, Y).ravel()
    return np.linalg.eigvalsh(H)


def free_energy_of_levels(E, kT):
    return E[0] - kT * np.log(np.sum(np.exp(-(E - E[0]) / kT)))


# ---- thermal oscillator density, summed level by level, is Gaussian
om, kT1 = 1.3, 0.9
x = np.linspace(-6, 6, 401)
older, psi = np.zeros_like(x), (om / np.pi)**0.25 * np.exp(-om * x**2 / 2)
density = np.zeros_like(x)
for n in range(60):
    density += (1 - np.exp(-om / kT1)) * np.exp(-n * om / kT1) * psi**2
    older, psi = psi, (np.sqrt(2 / (n + 1)) * np.sqrt(om) * x * psi
                       - np.sqrt(n / (n + 1)) * older)
var = trial_state([[om**2]], [1.0], kT1)[1][0, 0]
gaussian = np.exp(-x**2 / (2 * var)) / np.sqrt(2 * np.pi * var)
density_error = np.max(np.abs(density - gaussian))
assert density_error < 1e-9

# ---- general two-coordinate potential with unequal masses
xs, ys = sp.symbols("x y", real=True)
Vs = (xs**2 / 2 + 3 * ys**2 / 10 + xs * ys / 5 + xs**2 * ys / 5
      + xs**4 / 10 + ys**4 / 10
      + sp.Rational(6, 5) * sp.exp(-(xs - 0.3)**2 - (ys + 0.2)**2))
V2 = sp.lambdify((xs, ys), Vs, "numpy")
grad = [sp.lambdify((xs, ys), sp.diff(Vs, q), "numpy") for q in (xs, ys)]
hess = [[sp.lambdify((xs, ys), sp.diff(Vs, q, r), "numpy")
         for r in (xs, ys)] for q in (xs, ys)]


def mean_hessian(R, C):
    return np.array([[gauss_average(h, R, C) for h in row] for row in hess])


w2, kT2 = np.array([1.0, 1 / 1.7]), 0.5
F_min, R_min, phi_min = minimise_trial(V2, w2, kT2, [0.0, 0.0], np.eye(2))
C_min = trial_state(phi_min, w2, kT2)[1]
H_min = mean_hessian(R_min, C_min)
force_min = np.array([gauss_average(f, R_min, C_min) for f in grad])
assert np.max(np.abs(phi_min - H_min)) < 5e-5
assert np.max(np.abs(force_min)) < 5e-5
bare = np.array([[h(*R_min) for h in row] for row in hess])
assert np.max(np.abs(bare - phi_min)) > 0.05   # averaging matters here

F_exact2 = free_energy_of_levels(grid_levels(V2, w2, 4.65, 32), kT2)
assert F_min > F_exact2
rng = np.random.default_rng(1)
for _ in range(20):
    A = rng.normal(size=(2, 2))
    assert trial_free_energy(V2, rng.normal(size=2), A @ A.T + 0.2 * np.eye(2),
                             w2, kT2) > F_exact2

# ---- differentials away from the minimum
R_t = np.array([0.4, -0.3])
phi_t = np.array([[1.4, 0.35], [0.35, 0.8]])
dphi = np.array([[0.3, -0.5], [-0.5, 0.7]])
C_t = trial_state(phi_t, w2, kT2)[1]
s2 = np.sqrt(w2)
lam, U = np.linalg.eigh(s2[:, None] * phi_t * s2)
g = 1 / (2 * np.sqrt(lam) * np.tanh(np.sqrt(lam) / (2 * kT2)))
Gamma = np.diag(g_slope(lam, kT2))
Gamma[0, 1] = Gamma[1, 0] = (g[0] - g[1]) / (lam[0] - lam[1])
assert np.all(Gamma < 0)
B = s2[:, None] * U
dC = B @ ((B.T @ dphi @ B) * Gamma) @ B.T
h = 1e-4
up, down = phi_t + h * dphi, phi_t - h * dphi
dC_num = (trial_state(up, w2, kT2)[1] - trial_state(down, w2, kT2)[1]) / (2 * h)
assert np.max(np.abs(dC - dC_num)) < 1e-6
dF0_num = (trial_state(up, w2, kT2)[0] - trial_state(down, w2, kT2)[0]) / (2 * h)
assert abs(dF0_num - 0.5 * np.sum(C_t * dphi)) < 1e-6
dF_num = (trial_free_energy(V2, R_t, up, w2, kT2)
          - trial_free_energy(V2, R_t, down, w2, kT2)) / (2 * h)
dF_formula = 0.5 * np.sum((mean_hessian(R_t, C_t) - phi_t) * dC)
assert abs(dF_num - dF_formula) < 1e-6 and abs(dF_formula) > 1e-3
for i in range(2):
    step = h * np.eye(2)[i]
    num = (trial_free_energy(V2, R_t + step, phi_t, w2, kT2)
           - trial_free_energy(V2, R_t - step, phi_t, w2, kT2)) / (2 * h)
    assert abs(num - gauss_average(grad[i], R_t, C_t)) < 1e-6

# ---- a self-consistent solution need not be a minimum: V = -1.5 cos x


def cos_free(K):
    return trial_free_energy(lambda q: -1.5 * np.cos(q), [0.0], [[K]], [1.0], 0.5)


def cos_mismatch(K):
    C = trial_state([[K]], [1.0], 0.5)[1]
    return K - gauss_average(lambda q: 1.5 * np.cos(q), [0.0], C)


K_soft = brentq(cos_mismatch, 0.05, 0.5)
K_stiff = brentq(cos_mismatch, 0.5, 1.5)
# here <V''''> = -<V''> = -K at a solution
crit_soft = -0.5 * K_soft * g_slope(K_soft, 0.5)
crit_stiff = -0.5 * K_stiff * g_slope(K_stiff, 0.5)
assert cos_free(K_soft) > max(cos_free(0.95 * K_soft), cos_free(1.05 * K_soft))
assert cos_free(K_stiff) < min(cos_free(0.95 * K_stiff), cos_free(1.05 * K_stiff))
assert crit_soft > 1 > crit_stiff

# ---- curvature of the minimised free energy in R differs from Phi


def best_in_phi(R):
    return minimize_scalar(
        lambda K: trial_free_energy(
            lambda q: q**2 / 2 + 0.3 * q**3 + 0.2 * q**4, [R], [[K]], [1.0], 0.5),
        bounds=(0.2, 10), method="bounded", options={"xatol": 1e-9})


R1, h1 = 0.2, 0.05
f = [best_in_phi(R1 + k * h1).fun for k in (-2, -1, 0, 1, 2)]
curv_num = (-f[0] + 16 * f[1] - 30 * f[2] + 16 * f[3] - f[4]) / (12 * h1**2)
K1 = best_in_phi(R1).x
third, fourth, slope = 1.8 + 4.8 * R1, 4.8, g_slope(K1, 0.5)
curv_formula = K1 + 0.5 * slope * third**2 / (1 - 0.5 * slope * fourth)
assert abs(curv_num - curv_formula) < 1e-3 and abs(K1 - curv_formula) > 0.05

# ---- worked example: heavy guest atom in a soft cage
kB = const.k / const.e
guest_mass, cage_mass = 137.33, 24 * 72.63            # atomic mass units
w_guest = const.hbar**2 / (guest_mass * const.atomic_mass) / const.e * 1e20
a0, b, strain, strain_coeff = -0.10, 3.0, 0.002, 10.0
a_xy = np.array([a0 - strain_coeff * strain, a0 + strain_coeff * strain])


def cage(q, r, a=a_xy, quartic=b):
    return a[0] * q**2 / 2 + a[1] * r**2 / 2 + quartic * (q**2 + r**2)**2 / 4


def self_consistent(a, w, kT):
    """Solve Phi_i = a_i + b (sum_j C_j + 2 C_i) by damped iteration."""
    a = np.asarray(a, float)
    phi = np.maximum(a, 0.5)
    for _ in range(600):
        E = np.sqrt(w * phi)
        C = w / (2 * E * np.tanh(E / (2 * kT)))
        new = a + b * (C.sum() + 2 * C)
        phi = 0.7 * phi + 0.3 * new
    assert np.max(np.abs(phi - new)) < 1e-10
    return phi, C


def classical_reference(kT):
    """Classical integral with first quantum correction; classical moments."""
    q = np.linspace(-1.5, 1.5, 401)
    X, Y = np.meshgrid(q, q, indexing="ij")
    boltz = np.exp(-cage(X, Y) / kT)
    total = boltz.sum()
    Z = kT / (2 * np.pi * w_guest) * total * (q[1] - q[0])**2
    var = np.array([(boltz * X**2).sum(), (boltz * Y**2).sum()]) / total
    second = a_xy + b * (var.sum() + 2 * var)
    return (-kT * np.log(Z) + w_guest * second.sum() / (24 * kT), var, second)


levels = grid_levels(cage, [w_guest, w_guest], 0.75, 48)
temps = (20, 100, 300, 400)
rows = []
for T in temps:
    kT = kB * T
    phi, C = self_consistent(a_xy, w_guest, kT)
    F_trial = trial_free_energy(cage, [0, 0], np.diag(phi), [w_guest] * 2, kT)
    F_ref = (free_energy_of_levels(levels, kT) if T <= 100
             else classical_reference(kT)[0])
    assert F_trial > F_ref
    # direct minimisation in meV and units of 0.1 A, from several centres
    def scaled(q, r):
        return cage(q, r, 10 * a_xy, 0.1 * b)
    for R0 in ([0.0, 0.0], [2.5, 0.3], [0.3, 2.5]):
        F_dir, R_dir, phi_dir = minimise_trial(
            scaled, np.array([w_guest] * 2) * 1e5, 1e3 * kT, R0, 3 * np.eye(2))
        assert F_dir > 1e3 * F_trial - 1e-5
        if R0 == [0.0, 0.0]:
            assert np.max(np.abs(phi_dir - np.diag(10 * phi))) < 1e-3
            assert abs(F_dir - 1e3 * F_trial) < 1e-5
    rows.append((T, phi, C, np.sqrt(w_guest * phi), F_trial, F_ref))
cross = free_energy_of_levels(levels, kB * 100) - classical_reference(kB * 100)[0]
assert abs(cross) < 5e-6

kT = kB * 300
phi3, C3, E3 = rows[2][1:4]
F_cl, var_cl, second_cl = classical_reference(kT)
E_low, E_high = np.sqrt(w_guest * kT / var_cl), np.sqrt(w_guest * second_cl)
assert np.all(E_low < E_high)
da, dphi3 = a_xy[0] - a_xy[1], phi3[0] - phi3[1]
C_slope = w_guest**2 * g_slope(w_guest * phi3.mean(), kT)
split_formula = da / (1 - 2 * b * C_slope)
assert abs(split_formula / dphi3 - 1) < 0.02

a_z = 1.0
phi_3d, C_3d = self_consistent([*a_xy, a_z], w_guest, kT)
E_3d = np.sqrt(w_guest * phi_3d)
w_recoil = w_guest * (1 + guest_mass / cage_mass)
E_recoil = np.sqrt(w_recoil * self_consistent(a_xy, w_recoil, kT)[0])
expansion = 1e-5 * 100
E_exp = np.sqrt(w_guest * self_consistent(a_xy - strain_coeff * expansion,
                                          w_guest, kB * 400)[0])
E4 = rows[3][3]


def pct(new, old):
    return 100 * (new / old - 1)


print("MODEL TESTS (dimensionless, hbar = 1)")
print(f"level-summed density minus Gaussian, max: {density_error:.1e}")
print(f"two-coordinate minimum: R = {R_min[0]:.4f}, {R_min[1]:.4f}")
print("  Phi xx, xy, yy by minimisation: "
      f"{phi_min[0,0]:.5f}, {phi_min[0,1]:.5f}, {phi_min[1,1]:.5f}")
print("  averaged Hessian xx, xy, yy:    "
      f"{H_min[0,0]:.5f}, {H_min[0,1]:.5f}, {H_min[1,1]:.5f}")
print("  bare Hessian at R, xx, xy, yy:  "
      f"{bare[0,0]:.5f}, {bare[0,1]:.5f}, {bare[1,1]:.5f}")
print(f"  trial and grid free energy: {F_min:.5f}, {F_exact2:.5f}")
print(f"off-minimum dF, numerical and formula: {dF_num:.6f}, {dF_formula:.6f}")
print(f"cosine: K = {K_soft:.4f} is a maximum, criterion {crit_soft:.3f}")
print(f"cosine: K = {K_stiff:.4f} is a minimum, criterion {crit_stiff:.3f}")
print(f"cubic-quartic well at R = {R1}: Phi = {K1:.4f}")
print(f"  curvature in R, numerical and formula: {curv_num:.4f}, {curv_formula:.4f}")
print("CAGE EXAMPLE")
print(f"guest mass {guest_mass} u, hbar^2/m = {1e3*w_guest:.5f} meV A^2")
print(f"a0 = {a0} eV/A^2, b = {b} eV/A^4, strain = {100*strain:.1f} %")
print(f"strain coefficient = {strain_coeff} eV/A^2 per unit strain")
print(f"bare ax, ay = {a_xy[0]:.3f}, {a_xy[1]:.3f} eV/A^2")
for T, phi, C, E, Ft, Fr in rows:
    print(f"T = {T} K: kT = {1e3*kB*T:.3f} meV")
    print(f"  Phi x, y = {phi[0]:.4f}, {phi[1]:.4f} eV/A^2; "
          f"C x, y = {C[0]:.5f}, {C[1]:.5f} A^2")
    print(f"  hbar omega x, y = {1e3*E[0]:.3f}, {1e3*E[1]:.3f} meV")
    print(f"  F trial, reference, excess = {1e3*Ft:.3f}, {1e3*Fr:.3f}, "
          f"{1e3*(Ft-Fr):.3f} meV")
print(f"reference methods differ at 100 K by {1e3*cross:.5f} meV")
print(f"300 K splitting: bare {da:.4f}, Phi {dphi3:.5f}, "
      f"first order {split_formula:.5f} eV/A^2")
print("NEGLECTED EFFECTS (300 K unless stated)")
print(f"classical exact variance x, y = {var_cl[0]:.5f}, {var_cl[1]:.5f} A^2")
print(f"trial variance error x, y = {pct(C3[0],var_cl[0]):.1f}, "
      f"{pct(C3[1],var_cl[1]):.1f} %")
print(f"classical x frequency moments, low and high = "
      f"{1e3*E_low[0]:.3f}, {1e3*E_high[0]:.3f} meV")
print(f"out-of-plane motion, az = {a_z} eV/A^2: <z^2> = {C_3d[2]:.5f} A^2")
print(f"  shift of hbar omega x = {pct(E_3d[0],E3[0]):.1f} %")
print(f"free rigid cage of {cage_mass:.0f} u: shift of hbar omega x = "
      f"{pct(E_recoil[0],E3[0]):.1f} %")
print(f"expansion strain {100*expansion:.1f} % (300 to 400 K): "
      f"shift at 400 K = {pct(E_exp[0],E4[0]):.1f} %")
print(f"well depth below centre = {1e3*a_xy[0]**2/(4*b):.3f} meV")
print(f"ground level from centre = {1e3*levels[0]:.3f} meV; "
      f"first gap = {1e3*(levels[1]-levels[0]):.3f} meV")
print("all tests passed")
```

Printed output:

```
MODEL TESTS (dimensionless, hbar = 1)
level-summed density minus Gaussian, max: 3.3e-16
two-coordinate minimum: R = -0.0988, -0.0137
  Phi xx, xy, yy by minimisation: 1.26310, 0.11236, 0.93235
  averaged Hessian xx, xy, yy:    1.26310, 0.11236, 0.93235
  bare Hessian at R, xx, xy, yy:  -0.34215, -0.13328, -1.23986
  trial and grid free energy: 1.28689, 1.22421
off-minimum dF, numerical and formula: -0.229734, -0.229734
cosine: K = 0.0925 is a maximum, criterion 2.704
cosine: K = 1.1073 is a minimum, criterion 0.231
cubic-quartic well at R = 0.2: Phi = 2.3220
  curvature in R, numerical and formula: 2.0143, 2.0143
CAGE EXAMPLE
guest mass 137.33 u, hbar^2/m = 0.03044 meV A^2
a0 = -0.1 eV/A^2, b = 3.0 eV/A^4, strain = 0.2 %
strain coefficient = 10.0 eV/A^2 per unit strain
bare ax, ay = -0.120, -0.080 eV/A^2
T = 20 K: kT = 1.723 meV
  Phi x, y = 0.0983, 0.1196 eV/A^2; C x, y = 0.01897, 0.01585 A^2
  hbar omega x, y = 1.730, 1.908 meV
  F trial, reference, excess = -1.486, -1.848, 0.363 meV
T = 100 K: kT = 8.617 meV
  Phi x, y = 0.2653, 0.2892 eV/A^2; C x, y = 0.03278, 0.03009 A^2
  hbar omega x, y = 2.842, 2.967 meV
  F trial, reference, excess = -24.602, -25.671, 1.069 meV
T = 300 K: kT = 25.852 meV
  Phi x, y = 0.4974, 0.5224 eV/A^2; C x, y = 0.05207, 0.04958 A^2
  hbar omega x, y = 3.891, 3.988 meV
  F trial, reference, excess = -112.732, -115.301, 2.569 meV
T = 400 K: kT = 34.469 meV
  Phi x, y = 0.5830, 0.6083 eV/A^2; C x, y = 0.05920, 0.05674 A^2
  hbar omega x, y = 4.213, 4.303 meV
  F trial, reference, excess = -164.301, -167.586, 3.285 meV
reference methods differ at 100 K by -0.00026 meV
300 K splitting: bare -0.0400, Phi -0.02505, first order -0.02505 eV/A^2
NEGLECTED EFFECTS (300 K unless stated)
classical exact variance x, y = 0.06100, 0.05691 A^2
trial variance error x, y = -14.6, -12.9 %
classical x frequency moments, low and high = 3.592, 4.273 meV
out-of-plane motion, az = 1.0 eV/A^2: <z^2> = 0.01790 A^2
  shift of hbar omega x = 2.5 %
free rigid cage of 1743 u: shift of hbar omega x = 3.9 %
expansion strain 0.1 % (300 to 400 K): shift at 400 K = -0.4 %
well depth below centre = 1.200 meV
ground level from centre = 0.163 meV; first gap = 0.816 meV
all tests passed
```
